**Moments of a planar heat pulse in the Cattaneo and gray Boltzmann models**

For carriers of speed \(v\) and relaxation time \(\tau\) released isotropically from a plane, the second moment \(M_2\) of the energy density is the same in both models when \(D=v^2\tau/3\) and the initial flux is zero. The early fourth moment \(M_4\) is \(v^4t^4/9\) for Cattaneo and \(v^4t^4/5\) for Boltzmann. The program asserts the closed forms at four times against a grid solution of Cattaneo's equation and a matrix exponential of the kinetic moment equations, and at \(t=\tau\) against random flights. It also asserts the first early corrections, the late approach of \(M_4/M_2^2\) to 3, the energy held by the Cattaneo fronts, and the equivalence of the Cattaneo moments to those of a two-direction kinetic equation. For \(v=4\) nm/ps and \(\tau=300\) ps, the ratio of Boltzmann to Cattaneo fourth moments falls from 1.78 at 30 ps to 1.17 at 3000 ps. The output also sizes pulse width and duration, heating, a spread of relaxation times and phonon dispersion. In the rough silicon model at 100 K, which assumes isotropic sine branches, dispersion raises the early \(M_4/M_2^2\) by more than the difference between the two gray models. The size of this rise depends strongly on the assumed dispersion, so for real silicon only its direction should be relied on.

## Numerical check

```python
"""
Result under test: spreading of an isotropic planar heat pulse at x = 0, t = 0.
Gray Boltzmann: g_t + v*mu*g_x = -(g - <g>)/tau, mu uniform in [-1, 1].
Cattaneo: tau*u_tt + u_t = D*u_xx, D = v^2*tau/3, zero initial flux.
M2, M4 = second and fourth spatial moments of the normalized energy density.
M2 is the same in both models at all times; for t << tau the fourth moments
are v^4 t^4/9 (Cattaneo) and v^4 t^4/5 (Boltzmann).
Units: nm and ps unless a name says otherwise. s = t/tau.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

v = 4.0        # nm/ps, rough thermal group speed, silicon near 100 K
tau = 300.0    # ps, rough relaxation time
D = v**2 * tau / 3


# ---------- derived closed forms ----------
def m2_formula(t, relax=tau):
    s = t / relax
    return 2 / 3 * (v * relax)**2 * (s - 1 + np.exp(-s))


def m4_cattaneo(t):
    s = t / tau
    return 8 / 3 * (v * tau)**4 * (s**2 / 2 - 2*s + 3 - (s + 3)*np.exp(-s))


def m4_excess(t):
    s = t / tau
    return 32 / 15 * (v * tau)**4 * (s - 3 + np.exp(-s)*(s**2/2 + 2*s + 3))


def m4_boltzmann(t):
    return m4_cattaneo(t) + m4_excess(t)


def correlation_formula(t):
    s = t / tau
    return 8 / 45 * (v * tau)**2 * (1 - (1 + s)*np.exp(-s))


# ---------- independent calculations ----------
def kinetic_moments(t, velocity, rate, share):
    """Integrals of x^k g_i, k = 0..4, for every direction/group i.
    share = equilibrium energy share; collisions conserve total energy."""
    n = len(velocity)
    emission = share * rate / np.sum(share * rate)
    collision = -np.diag(rate) + np.outer(emission, rate)
    vmax = np.max(np.abs(velocity))
    matrix = np.zeros((5*n, 5*n))
    for k in range(5):
        rows = slice(k*n, (k + 1)*n)
        matrix[rows, rows] = collision * t
        if k:
            matrix[rows, (k - 1)*n:k*n] = k * np.diag(velocity / vmax)
    start = np.zeros(5*n)
    start[:n] = share
    result = (expm(matrix) @ start).reshape(5, n)
    return result * ((vmax * t)**np.arange(5))[:, None]


def gray_moments(t, directions):
    mu, weight = np.polynomial.legendre.leggauss(directions)
    table = kinetic_moments(t, v*mu, np.full(directions, 1/tau), weight/2)
    correlation = np.sum(table[2] * (mu**2 - 1/3))
    return table[2].sum(), table[4].sum(), correlation


def cattaneo_grid(t, steps=2000):
    """Time stepping of Cattaneo's equation from a one-cell pulse."""
    dt = t / steps
    dx = np.sqrt(D / tau) * dt
    r = D * dt**2 / (tau * dx**2)
    b = dt / (2 * tau)
    centre = steps + 1
    x = (np.arange(2*steps + 3) - centre) * dx

    def second_difference(u):
        out = np.zeros_like(u)
        out[1:-1] = u[2:] - 2*u[1:-1] + u[:-2]
        return out

    old = np.zeros(len(x))
    old[centre] = 1.0
    now = old + r / 2 * second_difference(old)
    for _ in range(steps - 1):
        new = (2*now - (1 - b)*old + r*second_difference(now)) / (1 + b)
        old, now = now, new
    fronts = now[centre - steps] + now[centre + steps]
    return now.sum(), now @ x**2, now @ x**4, fronts


times = [30.0, 300.0, 900.0, 3000.0]
worst_grid = worst_kinetic = worst_front = 0.0
for t in times:
    total, g2, g4, fronts = cattaneo_grid(t)
    assert abs(total - 1) < 1e-9
    errors = [abs(g2/m2_formula(t) - 1), abs(g4/m4_cattaneo(t) - 1)]
    worst_grid = max(worst_grid, *errors)
    # second-order time stepping: error of order (t/tau/steps)^2
    assert max(errors) < 3e-5
    # the energy in the outermost cells has a first-order step error;
    # halving the step and extrapolating removes it
    front_limit = 2*cattaneo_grid(t, 4000)[3] - fronts
    front_error = abs(front_limit / np.exp(-t/(2*tau)) - 1)
    worst_front = max(worst_front, front_error)
    assert front_error < 5e-4
    k2, k4, corr = gray_moments(t, 8)
    errors = [abs(k2/m2_formula(t) - 1), abs(k4/m4_boltzmann(t) - 1),
              abs(corr/correlation_formula(t) - 1)]
    worst_kinetic = max(worst_kinetic, *errors)
    assert max(errors) < 1e-7
    # two directions only: the kinetic equation must turn into Cattaneo's
    two2, two4, _ = gray_moments(t, 2)
    assert abs(two2/g2 - 1) < 3e-5 and abs(two4/g4 - 1) < 3e-5

# early limits and their first corrections, from the kinetic hierarchy
s_small = 1e-3
t_small = s_small * tau
early_b = gray_moments(t_small, 8)[1] / (v*t_small)**4
early_c = gray_moments(t_small, 2)[1] / (v*t_small)**4
assert abs(early_b - 1/5) < 2e-4 and abs(early_c - 1/9) < 1e-4
slope_b = (early_b*5 - 1) / s_small
slope_c = (early_c*9 - 1) / s_small
assert abs(slope_b + 22/45) < 2e-3 and abs(slope_c + 2/5) < 2e-3

# late approach of M4/M2^2 to the Gaussian value 3
s_late = 400.0
late = []
for directions in (2, 8):
    a2, a4, _ = gray_moments(s_late * tau, directions)
    late.append(s_late * (3 - a4/a2**2))
assert abs(late[0] - 6) < 0.1 and abs(late[1] - 1.2) < 0.1

# random flights, also with a broad Gaussian starting profile
rng = np.random.default_rng(7)
walkers = 400000
remaining = np.full(walkers, tau)
x = np.zeros(walkers)
while remaining.any():
    flight = np.minimum(rng.exponential(tau, walkers), remaining)
    x += v * rng.uniform(-1, 1, walkers) * flight
    remaining -= flight


def blur_m4(m2, m4, w):
    return m4 + 6*w**2*m2 + 3*w**4


def within_noise(sample, expected):
    error = sample.std() / np.sqrt(len(sample))
    return abs(sample.mean() - expected) < 5*error


assert within_noise(x**2, m2_formula(tau))
assert within_noise(x**4, m4_boltzmann(tau))
broad = 0.5 * v * tau
assert within_noise((x + broad*rng.normal(size=walkers))**4,
                    blur_m4(m2_formula(tau), m4_boltzmann(tau), broad))
walk_m4 = np.mean(x**4)
walk_err = np.std(x**4) / np.sqrt(walkers)

# ---------- neglected effects ----------
# (1) two groups of carriers with different relaxation times, same D
group_share = np.array([0.8, 0.2])
group_tau = np.array([0.5, 3.0]) * tau
assert abs(group_share @ group_tau / tau - 1) < 1e-12
mu, weight = np.polynomial.legendre.leggauss(8)
two_group = {}
for t in (30.0, 300.0):
    table = kinetic_moments(t, np.tile(v*mu, 2), np.repeat(1/group_tau, 8),
                            np.kron(group_share, weight/2))
    two_group[t] = table[2].sum(), table[4].sum()
    expected = sum(c*m2_formula(t, q) for c, q in zip(group_share, group_tau))
    assert abs(two_group[t][0]/expected - 1) < 1e-7

# (2) acoustic branches with sine dispersion, rough silicon values
temperature = 100.0      # K
lattice_nm = 0.543       # cubic cell edge, two-atom primitive cell = 1/4
sound = [(8.5, 1), (5.5, 2)]   # nm/ps, number of branches


def phonon_model(kelvin, nodes):
    """Acoustic heat capacity (J/m^3/K), mean v^2 and mean v^4 (nm, ps)."""
    cells = 4 / (lattice_nm*1e-9)**3
    q_max = (6*np.pi**2*cells)**(1/3)
    y, w = np.polynomial.legendre.leggauss(nodes)
    y, w = (y + 1)/2, w/2
    sums = np.zeros(3)
    for speed, count in sound:
        omega = 2*speed*1e3*q_max/np.pi * np.sin(np.pi*y/2)
        half = const.hbar*omega/(2*const.k*kelvin)
        heat = count*3*cells*const.k * w*y**2 * (half/np.sinh(half))**2
        group = speed*np.cos(np.pi*y/2)
        sums += np.array([heat.sum(), heat @ group**2, heat @ group**4])
    return sums[0], sums[1]/sums[0], sums[2]/sums[0]


classical = 3 * 4/(lattice_nm*1e-9)**3 * const.k
assert abs(phonon_model(1e5, 40)[0]/classical - 1) < 1e-4
heat_capacity, v2_mean, v4_mean = phonon_model(temperature, 40)
mesh_shift = abs(phonon_model(temperature, 80)[0]/heat_capacity - 1)
assert mesh_shift < 1e-8
speed_factor = v4_mean / v2_mean**2

# (3) finite pulse width and duration, (4) temperature rise
width = 20.0             # nm, rms
duration = 1.0           # ps, rms
fluence = 1.0            # uJ/cm^2 absorbed
t0 = times[0]
width_m2 = width**2 / m2_formula(t0)
width_m4 = blur_m4(m2_formula(t0), m4_boltzmann(t0), width)/m4_boltzmann(t0) - 1
duration_m4 = 6*(duration/t0)**2 + 3*(duration/t0)**4
rise = fluence*1e-2 / (heat_capacity*np.sqrt(2*np.pi)*width*1e-9)

# ---------- output ----------
print(f"speed v = {v:.1f} nm/ps; relaxation time tau = {tau:.0f} ps")
print(f"mean free path v*tau = {v*tau:.0f} nm")
print(f"diffusivity D = {D:.0f} nm^2/ps = {D*1e-2:.1f} cm^2/s")
print(f"Cattaneo front speed v/sqrt(3) = {v/np.sqrt(3):.3f} nm/ps")
for t in times:
    m2, c4, b4 = m2_formula(t), m4_cattaneo(t), m4_boltzmann(t)
    print(f"t = {t:.0f} ps (t/tau = {t/tau:.1f}), v*t = {v*t:.0f} nm:")
    print(f"  M2, both = {m2:.4e} nm^2; rms width = {np.sqrt(m2):.1f} nm")
    print(f"  M4 Cattaneo = {c4:.4e} nm^4; Boltzmann = {b4:.4e} nm^4")
    print(f"  M4 ratio Boltzmann/Cattaneo = {b4/c4:.4f}")
    print(f"  M4/M2^2 Cattaneo = {c4/m2**2:.4f}; Boltzmann = {b4/m2**2:.4f}")
    print(f"  energy share in Cattaneo fronts = {np.exp(-t/(2*tau)):.4f}")
print(f"early laws at {t0:.0f} ps: v^4t^4/9 = {(v*t0)**4/9:.4e} nm^4,")
print(f"  v^4t^4/5 = {(v*t0)**4/5:.4e} nm^4")
print(f"M4/(v*t)^4 at t/tau = {s_small}: Cattaneo {early_c:.5f},"
      f" Boltzmann {early_b:.5f}")
print(f"early relative slopes in t/tau: Cattaneo {slope_c:.4f},"
      f" Boltzmann {slope_b:.4f}")
print(f"(t/tau)*(3 - M4/M2^2) at t/tau = {s_late:.0f}:"
      f" Cattaneo {late[0]:.3f}, Boltzmann {late[1]:.3f}")
print(f"random flights, t = tau: M4 = {walk_m4:.3e}"
      f" +- {walk_err:.1e} nm^4 ({walkers} walkers)")
print(f"largest relative error, Cattaneo grid moments: {worst_grid:.1e}")
print(f"largest relative error, extrapolated front energy: {worst_front:.1e}")
print(f"largest relative error, kinetic hierarchy: {worst_kinetic:.1e}")
print("NEGLECTED EFFECTS")
print(f"two groups: heat shares {group_share[0]}, {group_share[1]};"
      f" times {group_tau[0]:.0f}, {group_tau[1]:.0f} ps")
for t, (a2, a4) in two_group.items():
    print(f"  t = {t:.0f} ps: M2 change {100*(a2/m2_formula(t)-1):+.1f} %,"
          f" Boltzmann M4 change {100*(a4/m4_boltzmann(t)-1):+.1f} %")
print(f"phonon model at {temperature:.0f} K: sound speeds"
      f" {sound[0][0]} (1 branch), {sound[1][0]} (2 branches) nm/ps")
print(f"  cubic cell edge = {lattice_nm} nm")
print(f"  acoustic heat capacity = {heat_capacity:.3e} J/(m^3 K)")
print(f"  relative shift on doubling the mesh = {mesh_shift:.1e}")
print(f"  rms group speed = {np.sqrt(v2_mean):.2f} nm/ps")
print(f"  <v^4>/<v^2>^2 = {speed_factor:.3f};"
      f" early M4/M2^2 = {9/5*speed_factor:.3f}")
print(f"pulse: rms width {width:.0f} nm, rms duration {duration:.0f} ps,"
      f" absorbed {fluence:.0f} uJ/cm^2")
print(f"  width at {t0:.0f} ps: M2 {100*width_m2:+.1f} %,"
      f" Boltzmann M4 {100*width_m4:+.1f} %")
print(f"  duration at {t0:.0f} ps: ballistic M4 {100*duration_m4:+.2f} %")
print(f"  initial peak temperature rise = {rise:.2f} K")
print("tests ok")
```

Output:

```
speed v = 4.0 nm/ps; relaxation time tau = 300 ps
mean free path v*tau = 1200 nm
diffusivity D = 1600 nm^2/ps = 16.0 cm^2/s
Cattaneo front speed v/sqrt(3) = 2.309 nm/ps
t = 30 ps (t/tau = 0.1), v*t = 120 nm:
  M2, both = 4.6439e+03 nm^2; rms width = 68.1 nm
  M4 Cattaneo = 2.2141e+07 nm^4; Boltzmann = 3.9503e+07 nm^4
  M4 ratio Boltzmann/Cattaneo = 1.7842
  M4/M2^2 Cattaneo = 1.0267; Boltzmann = 1.8317
  energy share in Cattaneo fronts = 0.9512
t = 300 ps (t/tau = 1.0), v*t = 1200 nm:
  M2, both = 3.5316e+05 nm^2; rms width = 594.3 nm
  M4 Cattaneo = 1.5750e+11 nm^4; Boltzmann = 2.6073e+11 nm^4
  M4 ratio Boltzmann/Cattaneo = 1.6555
  M4/M2^2 Cattaneo = 1.2627; Boltzmann = 2.0904
  energy share in Cattaneo fronts = 0.6065
t = 900 ps (t/tau = 3.0), v*t = 3600 nm:
  M2, both = 1.9678e+06 nm^2; rms width = 1402.8 nm
  M4 Cattaneo = 6.6426e+12 nm^4; Boltzmann = 9.6159e+12 nm^4
  M4 ratio Boltzmann/Cattaneo = 1.4476
  M4/M2^2 Cattaneo = 1.7154; Boltzmann = 2.4833
  energy share in Cattaneo fronts = 0.2231
t = 3000 ps (t/tau = 10.0), v*t = 12000 nm:
  M2, both = 8.6400e+06 nm^2; rms width = 2939.4 nm
  M4 Cattaneo = 1.8247e+14 nm^4; Boltzmann = 2.1345e+14 nm^4
  M4 ratio Boltzmann/Cattaneo = 1.1698
  M4/M2^2 Cattaneo = 2.4444; Boltzmann = 2.8594
  energy share in Cattaneo fronts = 0.0067
early laws at 30 ps: v^4t^4/9 = 2.3040e+07 nm^4,
  v^4t^4/5 = 4.1472e+07 nm^4
M4/(v*t)^4 at t/tau = 0.001: Cattaneo 0.11107, Boltzmann 0.19990
early relative slopes in t/tau: Cattaneo -0.3999, Boltzmann -0.4887
(t/tau)*(3 - M4/M2^2) at t/tau = 400: Cattaneo 5.992, Boltzmann 1.205
random flights, t = tau: M4 = 2.608e+11 +- 6.8e+08 nm^4 (400000 walkers)
largest relative error, Cattaneo grid moments: 1.9e-06
largest relative error, extrapolated front energy: 1.2e-05
largest relative error, kinetic hierarchy: 6.0e-11
NEGLECTED EFFECTS
two groups: heat shares 0.8, 0.2; times 150, 900 ps
  t = 30 ps: M2 change -2.1 %, Boltzmann M4 change -3.1 %
  t = 300 ps: M2 change -13.9 %, Boltzmann M4 change -20.2 %
phonon model at 100 K: sound speeds 8.5 (1 branch), 5.5 (2 branches) nm/ps
  cubic cell edge = 0.543 nm
  acoustic heat capacity = 4.903e+05 J/(m^3 K)
  relative shift on doubling the mesh = 6.7e-16
  rms group speed = 3.17 nm/ps
  <v^4>/<v^2>^2 = 2.611; early M4/M2^2 = 4.699
pulse: rms width 20 nm, rms duration 1 ps, absorbed 1 uJ/cm^2
  width at 30 ps: M2 +8.6 %, Boltzmann M4 +29.4 %
  duration at 30 ps: ballistic M4 +0.67 %
  initial peak temperature rise = 0.41 K
tests ok
```
